**Douglas-Kroll-Hess 1s errors through fourth order**

The program computes the 1s level of hydrogen-like ions with nuclear charge Z = 20, 50 and 80 from Douglas-Kroll-Hess Hamiltonians truncated after order n = 1 to 4 in the nuclear potential (DKHn). The error is the DKHn level minus the Dirac level in the same Gaussian basis. The program asserts that this error has signs −, +, −, + and shrinks in size at each order for all three ions. It also asserts that the radial integrals agree with quadrature, that DKHn departs from the Dirac matrix at power n+1 of the potential strength, and that two unitary parametrizations give the same even terms in the upper block through fourth order but different ones at fifth. For each ion, the difference between the basis Dirac level and the closed formula must stay below a tenth of that ion's smallest error, and a second basis must reproduce each error within 2%. The output shows DKH4 errors of about +0.000014, +0.0141 and +0.4835 hartree for Z = 20, 50 and 80. The nucleus is a point, and recoil and quantum electrodynamic corrections are left out.

## Numerical check

```python
"""Douglas-Kroll-Hess (DKH) 1s levels of hydrogen-like ions, orders 1 to 4.

Result under test: for Z = 20, 50, 80 the DKHn error of the 1s level relative to
the Dirac level alternates in sign (-, +, -, +) and shrinks with the order n.

Symbols: lengths are scaled by Z, so energies are in units of Z^2 hartree, the
nuclear potential is -1/r and the speed of light is k = c/Z.
p        : square roots of the eigenvalues of p^2 in a Gaussian s basis
V        : matrix of -1/r in the p^2 eigenbasis
V_small  : matrix of (sigma.p)(-1/r)(sigma.p), divided by p_i p_j
The rest energy is subtracted everywhere. Point nucleus, no QED, no recoil.
"""
import numpy as np
from mpmath import mp
from scipy.integrate import quad
from scipy.constants import fine_structure, physical_constants

mp.dps = 40
C_LIGHT = 1.0 / fine_structure
HARTREE_EV = physical_constants["Hartree energy in eV"][0]

# Taylor coefficients (numerator, denominator) of two unitary functions of W
EXPONENTIAL = [(1, 1), (1, 1), (1, 2), (1, 6), (1, 24), (1, 120)]
SQUARE_ROOT = [(1, 1), (1, 1), (1, 2), (0, 1), (-1, 8), (0, 1)]


def radial_integrals(a, b):
    """Overlap, p^2, -1/r and sigma.p(-1/r)sigma.p for exp(-a r^2), exp(-b r^2)."""
    s = a + b
    ab = a * b
    root_pi = mp.sqrt(mp.pi)
    overlap = root_pi / 4 / (s * mp.sqrt(s))
    p_squared = 3 * root_pi * ab / 2 / (s * s * mp.sqrt(s))
    nuclear = -1 / (2 * s)
    p_nuclear_p = -2 * ab / (s * s)
    return overlap, p_squared, nuclear, p_nuclear_p


def to_array(matrix):
    return np.array(matrix.tolist(), dtype=object)


def momentum_basis(exponents):
    """Diagonalize p^2 in extended precision; return p, V, V_small."""
    a = [mp.mpf(x) for x in exponents]
    n = len(a)
    mats = [np.empty((n, n), dtype=object) for _ in range(4)]
    norm = [1 / mp.sqrt(radial_integrals(x, x)[0]) for x in a]
    for i in range(n):
        for j in range(n):
            values = radial_integrals(a[i], a[j])
            for mat, value in zip(mats, values):
                mat[i, j] = value * norm[i] * norm[j]
    overlap, p_squared, nuclear, p_nuclear_p = mats
    lower = mp.cholesky(mp.matrix(overlap.tolist()))
    inverse = to_array(mp.inverse(lower))
    kinetic = inverse @ p_squared @ inverse.T
    values, vectors = mp.eigsy(mp.matrix(kinetic.tolist()))
    coeff = inverse.T @ to_array(vectors)
    p = np.array([mp.sqrt(values[i]) for i in range(n)], dtype=object)
    V = coeff.T @ nuclear @ coeff
    V_small = (coeff.T @ p_nuclear_p @ coeff) / (p[:, None] * p[None, :])
    return p, V, V_small


def root(x):
    return np.array([y ** 0.5 for y in x], dtype=x.dtype)


def dirac_matrix(p, V, V_small, k):
    n = len(p)
    coupling = np.diag(p * k)
    rest = np.diag(p * 0 + 2 * k * k)
    return np.block([[V, coupling], [coupling, V_small - rest]])


def dkh_terms(p, V, V_small, k, order, series):
    """Upper even blocks of the DKH Hamiltonian, one for each order in V."""
    n = len(p)
    k2 = k * k
    e = root(p * p * k2 + k2 * k2)
    a = root((e + k2) / (e * 2))
    b = p * k / root(e * (e + k2) * 2)
    zero = np.zeros_like(V)
    rotation = np.block([[np.diag(a), np.diag(b)], [-np.diag(b), np.diag(a)]])
    potential = np.block([[V, zero], [zero, V_small]])
    free = np.diag(np.concatenate([p * p * k2 / (e + k2), -e - k2]))
    terms = [free, rotation @ potential @ rotation.T]
    terms += [np.zeros_like(free) for _ in range(order - 1)]
    for m in range(1, order // 2 + 1):
        w = terms[m][:n, n:] / (e[:, None] + e[None, :])
        W = np.block([[zero, w], [-w.T, zero]])
        powers = [np.eye(2 * n, dtype=V.dtype)]
        for _ in range(order // m):
            powers.append(powers[-1] @ W)
        new_terms = []
        for q in range(order + 1):
            total = np.zeros_like(free)
            for i in range(q // m + 1):
                for j in range(q // m - i + 1):
                    num = series[i][0] * series[j][0] * (-1) ** j
                    den = series[i][1] * series[j][1]
                    if num != 0:
                        inner = terms[q - (i + j) * m]
                        total = total + powers[i] @ inner @ powers[j] * num / den
            new_terms.append(total)
        terms = new_terms
    return [t[:n, :n] for t in terms]


def level(H, index):
    """Eigenvalue refined by the Rayleigh quotient, and its eigenvector."""
    H = (H + H.T) / 2
    vector = np.linalg.eigh(H)[1][:, index]
    return vector @ H @ vector / (vector @ vector), vector


def ion_levels(basis, Z):
    """Dirac level, DKH1..DKH4 levels, and term expectations, all in hartree."""
    p, V, V_small = basis
    k = C_LIGHT / Z
    dirac = level(dirac_matrix(p, V, V_small, k), len(p))[0] * Z**2
    terms = dkh_terms(p, V, V_small, k, 4, EXPONENTIAL)
    energies = []
    for n in range(1, 5):
        energy, vector = level(sum(terms[: n + 1]), 0)
        energies.append(energy * Z**2)
    means = [vector @ terms[n] @ vector * Z**2 for n in (2, 3, 4)]
    return dirac, np.array(energies), means


# Radial integrals against quadrature of their definitions
ea, eb = 0.7, 1.9
f = lambda r: np.exp(-ea * r * r)
g = lambda r: np.exp(-eb * r * r)
df = lambda r: -2 * ea * r * f(r)
dg = lambda r: -2 * eb * r * g(r)
definitions = [lambda r: f(r) * g(r) * r**2, lambda r: df(r) * dg(r) * r**2,
               lambda r: -f(r) * g(r) * r, lambda r: -df(r) * dg(r) * r]
for formula, integrand in zip(radial_integrals(mp.mpf(ea), mp.mpf(eb)), definitions):
    assert abs(float(formula) - quad(integrand, 0, 12)[0]) < 1e-9

# Power of the potential strength at which DKHn departs from the Dirac matrix
small = momentum_basis([0.3, 2, 15, 100])
k_test = mp.mpf(C_LIGHT) / 80
small_terms = dkh_terms(*small, k_test, 5, EXPONENTIAL)
other_terms = dkh_terms(*small, k_test, 5, SQUARE_ROOT)


def spectrum(H):
    values = mp.eigsy(mp.matrix(H.tolist()), eigvals_only=True)
    return [values[i] for i in range(len(values))]


def truncation_error(n, strength):
    p, V, V_small = small
    full = spectrum(dirac_matrix(p, V * strength, V_small * strength, k_test))
    H = small_terms[0]
    for q in range(1, n + 1):
        H = H + small_terms[q] * strength**q
    return sum(abs(x - y) for x, y in zip(spectrum(H), full[len(p):]))


strength = mp.mpf(10) ** (-5)
slopes = []
for n in range(1, 5):
    ratio = truncation_error(n, strength) / truncation_error(n, strength / 2)
    slopes.append(float(mp.log(ratio, 2)))
    assert abs(slopes[-1] - (n + 1)) < 0.01

# Dependence of the even terms on the chosen unitary function
change = [float(max(abs(x) for x in (s - t).ravel()))
          for s, t in zip(small_terms, other_terms)]
assert max(change[:5]) < 1e-30
assert change[5] > 1e-8

print("speed of light = %.6f a.u." % C_LIGHT)
print("1 hartree = %.6f eV" % HARTREE_EV)
print("measured power of V in the DKH1..4 error: "
      + ", ".join("%.4f" % s for s in slopes))
print("exp vs square-root U, change of term 4: %.1e (scaled units)" % change[4])
print("exp vs square-root U, change of term 5: %.1e (scaled units)" % change[5])

# Large bases for the ions
main_exponents = [0.02 * 2.0**j for j in range(42)]
check_exponents = [0.02 * 2.1**j for j in range(38)]
main_basis = [x.astype(float) for x in momentum_basis(main_exponents)]
check_basis = [x.astype(float) for x in momentum_basis(check_exponents)]
print("main basis: %d Gaussians, exponents/Z^2 from %.2f to %.2e bohr^-2"
      % (len(main_exponents), main_exponents[0], main_exponents[-1]))
print("check basis: %d Gaussians, exponents/Z^2 from %.2f to %.2e bohr^-2"
      % (len(check_exponents), check_exponents[0], check_exponents[-1]))

for Z in (20, 50, 80):
    closed = C_LIGHT**2 * (np.sqrt(1 - (Z / C_LIGHT) ** 2) - 1)
    dirac, energies, means = ion_levels(main_basis, Z)
    errors = energies - dirac
    dirac_check, energies_check, _ = ion_levels(check_basis, Z)
    errors_check = energies_check - dirac_check
    shift = np.max(np.abs(errors_check / errors - 1))
    print("Z = %d: Z/c = %.5f, nonrelativistic 1s = %.1f hartree"
          % (Z, Z / C_LIGHT, -Z**2 / 2))
    print("  Dirac 1s, closed formula = %.6f hartree" % closed)
    print("  Dirac 1s, basis minus formula = %+.1e hartree" % (dirac - closed))
    for n in range(4):
        print("  DKH%d 1s = %.6f hartree, error = %+.3e hartree"
              % (n + 1, energies[n], errors[n]))
    print("  error ratios DKH2/1, 3/2, 4/3 = %.4f, %.4f, %.4f"
          % tuple(errors[1:] / errors[:-1]))
    print("  <term 2>, <term 3>, <term 4> = %+.3e, %+.3e, %+.3e hartree"
          % tuple(means))
    print("  DKH2 error = %+.3e eV, DKH4 error = %+.3e eV"
          % (errors[1] * HARTREE_EV, errors[3] * HARTREE_EV))
    print("  largest relative change of an error, check basis = %.1e" % shift)
    assert abs(dirac - closed) < 0.1 * np.min(np.abs(errors))
    assert shift < 0.02
    assert list(np.sign(errors)) == [-1, 1, -1, 1]
    assert np.all(np.abs(errors[1:]) < np.abs(errors[:-1]))

print("every check passed")
```

Running it gives:

```
speed of light = 137.035999 a.u.
1 hartree = 27.211386 eV
measured power of V in the DKH1..4 error: 2.0000, 3.0000, 4.0000, 5.0000
exp vs square-root U, change of term 4: 1.1e-44 (scaled units)
exp vs square-root U, change of term 5: 9.5e-06 (scaled units)
main basis: 42 Gaussians, exponents/Z^2 from 0.02 to 4.40e+10 bohr^-2
check basis: 38 Gaussians, exponents/Z^2 from 0.02 to 1.67e+10 bohr^-2
Z = 20: Z/c = 0.14595, nonrelativistic 1s = -200.0 hartree
  Dirac 1s, closed formula = -201.076523 hartree
  Dirac 1s, basis minus formula = +1.0e-06 hartree
  DKH1 1s = -201.341495 hartree, error = -2.650e-01 hartree
  DKH2 1s = -201.072538 hartree, error = +3.984e-03 hartree
  DKH3 1s = -201.076661 hartree, error = -1.385e-04 hartree
  DKH4 1s = -201.076509 hartree, error = +1.361e-05 hartree
  error ratios DKH2/1, 3/2, 4/3 = -0.0150, -0.0348, -0.0983
  <term 2>, <term 3>, <term 4> = +2.681e-01, -4.123e-03, +1.521e-04 hartree
  DKH2 error = +1.084e-01 eV, DKH4 error = +3.703e-04 eV
  largest relative change of an error, check basis = 2.9e-07
Z = 50: Z/c = 0.36487, nonrelativistic 1s = -1250.0 hartree
  Dirac 1s, closed formula = -1294.626149 hartree
  Dirac 1s, basis minus formula = +5.4e-06 hartree
  DKH1 1s = -1311.310722 hartree, error = -1.668e+01 hartree
  DKH2 1s = -1293.971373 hartree, error = +6.548e-01 hartree
  DKH3 1s = -1294.678008 hartree, error = -5.186e-02 hartree
  DKH4 1s = -1294.612039 hartree, error = +1.410e-02 hartree
  error ratios DKH2/1, 3/2, 4/3 = -0.0392, -0.0792, -0.2719
  <term 2>, <term 3>, <term 4> = +1.699e+01, -7.071e-01, +6.596e-02 hartree
  DKH2 error = +1.782e+01 eV, DKH4 error = +3.838e-01 eV
  largest relative change of an error, check basis = 1.4e-07
Z = 80: Z/c = 0.58379, nonrelativistic 1s = -3200.0 hartree
  Dirac 1s, closed formula = -3532.192093 hartree
  Dirac 1s, basis minus formula = +1.0e-05 hartree
  DKH1 1s = -3686.448690 hartree, error = -1.543e+02 hartree
  DKH2 1s = -3523.324841 hartree, error = +8.867e+00 hartree
  DKH3 1s = -3533.119569 hartree, error = -9.275e-01 hartree
  DKH4 1s = -3531.708568 hartree, error = +4.835e-01 hartree
  error ratios DKH2/1, 3/2, 4/3 = -0.0575, -0.1046, -0.5213
  <term 2>, <term 3>, <term 4> = +1.537e+02, -9.815e+00, +1.409e+00 hartree
  DKH2 error = +2.413e+02 eV, DKH4 error = +1.316e+01 eV
  largest relative change of an error, check basis = 5.1e-07
every check passed
```
